The mean-current ceiling in pulse and pulse-reverse plating

A nickel cathode faces a flow channel. The current through it may be steady, pulsed or periodically reversed. This guide derives a relation between the mean nickel current and the mean surface concentration, and from it an upper limit on the mean current. At each line marked "Predict", cover the text below it and write down your answer first.

1. Premises and conventions

The coordinate x runs from the cathode surface, x = 0, into the solution. The derivation uses these premises.

(a) The steady channel flow is represented by a planar Nernst layer of fixed thickness δ. At its outer edge the nickel-ion concentration has the bulk value: c(δ, t) = c_b.

(b) Inside the layer, nickel ions move by diffusion with a constant coefficient D. The supporting electrolyte carries the ionic current, so migration of nickel ions is left out. Hence

∂c/∂t = D ∂²c/∂x².   (1)

(c) The symbol i(t) means the current density of the nickel reaction alone, positive for deposition and negative for dissolution. Each ion Ni²⁺ exchanges two electrons, so

i(t) = 2FD (∂c/∂x) at x = 0.   (2)

The sign is consistent: deposition removes ions at x = 0, the concentration then rises with x, and i is positive.

(d) The current is bounded, piecewise continuous and periodic with period T. The concentration field has reached its periodic state: c(x, t + T) = c(x, t).

(e) A concentration cannot be negative: c ≥ 0.

The surface concentration is c_s(t) = c(0, t). Angle brackets denote the mean over one period: ⟨f⟩ = (1/T) ∫ f dt, taken from t to t + T.

2. The direct-current limit

With a steady current, ∂c/∂t = 0, and equation (1) makes the profile a straight line from c_s to c_b. Its slope is (c_b − c_s)/δ, so

i = 2FD (c_b − c_s)/δ.

The largest steady current has c_s = 0:

i_L = 2FD c_b/δ.   (3)

Predict: during a pulse, may you insert the momentary c_s into the straight-line formula and obtain the momentary current?

You may not. The straight line came from ∂c/∂t = 0, which a changing current violates. We need a relation that keeps the time derivative.

3. A weighted inventory of ions

We want to connect the slope at x = 0, which gives the current, with the two end values c_s and c_b. The slope at x = δ is unknown and should drop out.

Predict: by which function of x should equation (1) be multiplied before it is integrated over the layer?

Choose δ − x. It vanishes at x = δ and so removes the unknown slope there. Define the weighted inventory

W(t) = ∫ (δ − x) c(x, t) dx, from x = 0 to x = δ.

Differentiate in time between switching instants and use equation (1):

dW/dt = D ∫ (δ − x) ∂²c/∂x² dx.

Integrate by parts. The derivative of δ − x is −1, so

dW/dt = D [(δ − x) ∂c/∂x] from 0 to δ + D ∫ ∂c/∂x dx.

The bracket gives zero at the upper end and δ (∂c/∂x) at the lower end, which is subtracted. The last integral equals c_b − c_s. Therefore

dW/dt = −Dδ (∂c/∂x at x = 0) + D (c_b − c_s).

By equation (2), D (∂c/∂x) at x = 0 equals i/(2F). Insert this and solve for the current:

i(t) = 2FD (c_b − c_s)/δ − (2F/δ) dW/dt.

With the definition (3) this becomes

i(t) = i_L [1 − c_s(t)/c_b] − (2F/δ) dW/dt.   (4)

The first term has the form of the steady formula. The second is the current supplied by emptying the layer, or spent on refilling it.

4. The average over one period

Predict: what remains of the storage term when equation (4) is averaged over a period?

Nothing remains. W is continuous in time, even where the current jumps, so

⟨dW/dt⟩ = [W(t + T) − W(t)]/T.

The periodic state makes the two inventories equal, and the difference is zero. What is left is the central result:

⟨i⟩ = i_L (1 − ⟨c_s⟩/c_b).   (5)

No step used the shape of the waveform, the number of pulses or the sign of the current. Two waveforms with the same mean current therefore have the same mean surface concentration in the same layer.

5. The ceiling

By premise (e), c_s ≥ 0 at every instant, so ⟨c_s⟩ ≥ 0. Equation (5) then gives

⟨i⟩ ≤ i_L.   (6)

Predict: can a current that varies in time reach the equality?

It cannot. Equality requires ⟨c_s⟩ = 0. A continuous function that is never negative and has zero mean is zero throughout, so c_s(t) = 0 at all times. Compare the field with the steady limiting profile by setting

v(x, t) = c(x, t) − c_b x/δ.

This difference obeys equation (1) and vanishes at both ends of the layer. Multiply its diffusion equation by v and integrate by parts:

d/dt ∫ ½v² dx = −D ∫ (∂v/∂x)² dx.

Over one period the left side integrates to zero. The right side is never positive, so ∂v/∂x must vanish. Since v is zero at the ends, v = 0 everywhere. The profile is the steady line and the current is constant at i_L. Every periodic current that varies in time thus has a mean strictly below i_L.

6. What reverse pulses change

Let Q_f be the charge per area deposited in one period and Q_r the charge per area dissolved in it, both counted positive. Then ⟨i⟩ = (Q_f − Q_r)/T, and inequality (6) reads

Q_f ≤ i_L T + Q_r.

Predict: does a reverse pulse raise the permitted forward charge, the permitted net charge, or both?

It raises the bound on the forward charge by exactly the charge that it dissolves. The bound on the net charge stays at i_L T. Ions returned to the solution can be deposited again, but the net supply still has to cross the layer.

7. Why the periodic state matters

Suppose that the layer starts uniformly filled at c_b. Its initial inventory is

W(0) = c_b ∫ (δ − x) dx = c_b δ²/2.

Average equation (4) from time 0 to a time t. Since c_s ≥ 0 and W(t) ≥ 0,

mean of i over (0, t) ≤ i_L + (2F/δ) c_b δ²/(2t) = i_L [1 + δ²/(2Dt)].

The extra term is the initial stock being spent. A constant current of 2i_L can indeed run for a short time from this start, because c_s begins at c_b and changes continuously. The extra term falls as 1/t, so the stock cannot support a lasting excess over i_L.

8. Is a proposed waveform possible?

Inequality (6) is necessary. A proposed waveform must also keep c_s ≥ 0 at each instant, so its periodic surface concentration has to be found. Use the scaled quantities

ξ = x/δ,  τ = Dt/δ²,  j = i/i_L,  u = (c_b − c)/c_b.

Here u is the depletion, and its surface value u_s must not exceed 1. Equations (1) to (3) and the outer boundary condition become

∂u/∂τ = ∂²u/∂ξ²,  −∂u/∂ξ = j at ξ = 0,  u = 0 at ξ = 1.

The functions cos(μ_m ξ) with μ_m = (m + ½)π and m = 0, 1, 2, … have zero slope at the cathode and vanish at the outer edge. Define the coefficients

A_m(τ) = 2 ∫ u cos(μ_m ξ) dξ, from ξ = 0 to ξ = 1.

Differentiate in time, insert the diffusion equation and integrate by parts twice. The boundary term at the cathode supplies j, and the others vanish:

dA_m/dτ = −μ_m² A_m + 2j.   (7)

The surface depletion is u_s = Σ A_m.

Now let the current be constant between jumps. Let P = DT/δ² be the scaled period, Δ_k the k-th jump of j within a period, and y_k the scaled time since that jump last occurred, running from 0 to P.

Predict: between jumps, towards which value does A_m relax?

Setting the right side of equation (7) to zero gives 2j/μ_m². The periodic solution is

A_m = (2/μ_m²) { j − Σ_k Δ_k exp(−μ_m² y_k)/[1 − exp(−μ_m² P)] }.   (8)

Between jumps, the exponentials decay at the rate μ_m², as equation (7) demands. At jump k, j changes by Δ_k while y_k returns from P to 0. The k-th term of the sum then also changes by Δ_k, so A_m stays continuous. The solution is unique, because the difference of two periodic solutions would have to decay and repeat at once.

Sum equation (8) over m, with Σ 2/μ_m² = 1:

u_s = j − Σ_k Δ_k G(y_k),
G(y) = Σ_m (2/μ_m²) exp(−μ_m² y)/[1 − exp(−μ_m² P)].   (9)

This offers a second route to the central result. Over a period, each y_k sweeps once from 0 to P, so every jump multiplies the same integral of G. The jumps of a periodic current add up to zero. Hence ⟨u_s⟩ = ⟨j⟩, which is equation (5) in scaled form.

Take a forward pulse j_f of scaled length τ_f, then a reverse pulse −j_r of length τ_r, then a rest of length τ_0. The jumps are +j_f, −(j_f + j_r) and +j_r. At the end of the forward pulse, just before the reversal, the times since these jumps are τ_f, P and P − τ_r. Equation (9) gives

u_end = j_f − j_f G(τ_f) − j_r G(P − τ_r) + (j_f + j_r) G(P).   (10)

Predict: at which instant is the surface most depleted?

For j_r ≤ j_f and τ_r ≤ τ_f it is the end of the forward pulse. To prove this, write equation (8) at that instant as

A_m,end = (2/μ_m²) { j_f [1 − exp(−μ_m² τ_f)] − j_r exp(−μ_m² (P − τ_r)) [1 − exp(−μ_m² τ_r)] } / [1 − exp(−μ_m² P)].

The second product in the braces is no larger than the first, so A_m,end ≥ 0. During the reverse pulse and the rest, A_m equals A_m,end times a decaying exponential, minus a contribution of the reverse pulse that is never negative. It therefore stays at or below A_m,end. During the next forward pulse it moves monotonically back to A_m,end. Each coefficient, and so their sum u_s, is largest at the end of the forward pulse.

The test for this waveform is thus u_end ≤ 1. If it is met, c ≥ 0 holds in the whole layer too: by the minimum principle for diffusion, a periodic field takes its lowest value at a boundary, and both boundary values are non-negative.

9. Numerical illustration: nickel pulses in a flow channel

Consider a model bath with 100 mol/m³ of Ni²⁺ and an excess of supporting electrolyte. The assumed diffusion coefficient is 5 × 10⁻¹⁰ m²/s and the assumed Nernst-layer thickness is 50 µm. All current is assumed to deposit or dissolve nickel. The results belong to this model.

Each period contains

forward: 50 mA/cm² for 4 ms,
reverse: 40 mA/cm² for 1 ms,
rest: zero current for 5 ms.

Step 1. The direct-current limit from equation (3) is

i_L = 2FD c_b/δ = 19.3 mA/cm².

The forward current is 2.59 times this limit.

Predict: does that already violate the ceiling?

It does not, because inequality (6) limits the mean and not the peak.

Step 2. The reverse charge counts negatively in the mean:

⟨i⟩ = (i_f t_f − i_r t_r)/T = 16 mA/cm².

This is 0.829 of i_L, below the ceiling.

Step 3. Equation (5) gives the mean surface concentration:

⟨c_s⟩ = c_b (1 − ⟨i⟩/i_L) = 17.1 mol/m³.

Step 4. The reverse pulse is weaker and shorter than the forward pulse, so equation (10) gives the greatest depletion, u_end = 0.875. The lowest surface concentration in the period is

c_b (1 − u_end) = 12.5 mol/m³.

It is positive, so the waveform is possible in this model.

Step 5. Keep all the times and raise both currents by a common factor.

Predict: what is the mean current when the surface first runs empty?

The scaled problem is linear, so u_end grows by the same factor and reaches 1 when that factor is 1/u_end. The mean current is then

⟨i⟩/u_end = 18.3 mA/cm²,

which is 0.948 of i_L. This pulse-reverse waveform reaches the limit of its own surface concentration while its mean current is still below the direct-current limit of 19.3 mA/cm².